\section*{Why Alumina Interruptions Can Keep a Thick Hafnia Film Polar}

\section{Counting the interfaces}

\textbf{Q:} My 10 nm hafnia--zirconia films are ferroelectric, but a 40 nm film grown in one run comes out mostly monoclinic. If I interrupt the growth with thin alumina layers, the polar phase survives. I am told that the alumina limits the height of the columnar grains and so restores their surface-to-volume ratio. Is that the reason?

\textbf{A:} It can be, but the sentence hides several conditions. Let us first count the area. Take a slab of height $h$ filled by hexagonal columns that run from its bottom face to its top face. Let $d$ be the width of a column between opposite flat sides, $A$ its cross-section and $P$ its perimeter. Joining the centre of the hexagon to its corners gives six triangles, each of height $d/2$, whose bases add up to $P$. Hence
\begin{equation}
A=\frac12\,P\,\frac d2=\frac{Pd}{4},\qquad \frac PA=\frac4d .
\end{equation}
The side walls of one column have area $Ph$ and its volume is $Ah$, so the wall area per volume is $4/d$. In a filled slab, however, each wall is shared by two columns. Counting it once leaves $2/d$. The top and bottom faces add $2A/(Ah)=2/h$. The interface area per volume is therefore
\begin{equation}
S=\frac2h+\frac2d . \label{S}
\end{equation}

\textbf{Q:} Then growing thicker loses only the first term. The second does not contain the height.

\textbf{A:} That is the first hidden condition. If the columns keep their width, $S$ falls towards $2/d$ and no further. The loss is larger if taller slabs also have wider columns. I shall describe that by
\begin{equation}
d(h)=d_0+kh,\qquad d_0>0,\quad k\ge0, \label{width}
\end{equation}
where $h$ is the full height of the slab and the width is uniform within it. This is a model assumption, to be checked by microscopy on your own films.

\section{From area to phase}

\textbf{Q:} Why should a larger area favour the polar phase at all?

\textbf{A:} Area by itself favours nothing. What matters is how the interface energies differ between phases. Label the monoclinic phase m and the polar orthorhombic phase o. Let $f_p$ be the bulk free energy per volume of phase $p$ at the annealing temperature, $\gamma_p^{f}$ its energy per area of face, and $\gamma_p^{b}$ its energy per area of column boundary. For a slab entirely in phase $p$,
\begin{equation}
g_p=f_p+\frac{2\gamma_p^{f}}{h}+\frac{2\gamma_p^{b}}{d}. \label{gp}
\end{equation}
Define the bulk penalty of the polar phase and its two interface advantages as
\begin{equation}
F=f_o-f_m,\qquad G_f=\gamma_m^{f}-\gamma_o^{f},\qquad G_b=\gamma_m^{b}-\gamma_o^{b}.
\end{equation}
Subtracting $g_m$ from $g_o$ produces $\gamma_o-\gamma_m=-G$ in each interface term, so
\begin{equation}
g_o-g_m=F-\frac{2G_f}{h}-\frac{2G_b}{d}. \label{balance}
\end{equation}
The polar phase is the lower of the two when this is negative. I take $F$, $G_f$ and $G_b$ to be positive: monoclinic wins in bulk, and the polar phase has the cheaper interfaces. If the $G$'s were negative, more area would favour the monoclinic phase.

\textbf{Q:} Can you put numbers to my 40 nm film?

\textbf{A:} With round model values, yes. Let the bulk penalty be 30 meV per formula unit at 800 K, with a formula-unit volume of 0.034 nm$^3$. Let faces and boundaries both cost 1.5 J/m$^2$ in phase m and 1.0 J/m$^2$ in phase o, so that $G_f=G_b=G=0.5$ J/m$^2$. For the width take $d_0=5$ nm and $k=0.5$.

Since 1 J/m$^2$ is 6.24 eV/nm$^2$, $G$ is 3.12 eV/nm$^2$, while $F=0.030/0.034=0.882$ eV/nm$^3$. With equal advantages, Eq.~\eqref{balance} becomes $F-GS$, and the polar phase needs
\begin{equation}
S>\frac FG=\frac{0.882}{3.12}=0.283\ \mathrm{nm^{-1}} .
\end{equation}
The uninterrupted film has $d=5+0.5\times40=25$ nm and $S=2/40+2/25=0.130$ nm$^{-1}$, less than half of what is needed. Its polar phase lies 16.2 meV per formula unit above the monoclinic one.

\section{How many interruptions}

\textbf{Q:} How thin must each slab be?

\textbf{A:} Set Eq.~\eqref{balance} to zero, insert Eq.~\eqref{width}, and multiply by the positive quantity $h(d_0+kh)$ to clear the denominators:
\begin{align}
0&=Fh(d_0+kh)-2G_f(d_0+kh)-2G_bh \nonumber\\
&=Fk\,h^2+(Fd_0-2G_fk-2G_b)\,h-2G_fd_0 . \label{quad}
\end{align}
For $k>0$ the product of the two roots is $-2G_fd_0/(Fk)$, which is negative, so there is one positive root, $h_{\max}$. Both interface terms in Eq.~\eqref{balance} shrink as $h$ grows, so $g_o-g_m$ rises steadily with $h$, and the polar phase beats the monoclinic one below $h_{\max}$.

Dividing Eq.~\eqref{quad} by $G$ and using $F/G=0.2827$ nm$^{-1}$ gives, with $h$ in nm,
\begin{equation}
0.1414\,h^2-1.586\,h-10=0,
\end{equation}
\begin{equation}
h_{\max}=\frac{1.586+\sqrt{1.586^2+4(0.1414)(10)}}{2(0.1414)}\approx15.7\ \mathrm{nm}.
\end{equation}
Let $H=40$ nm be the total hafnia thickness, divided into $N$ equal slabs. Two slabs of 20 nm are too tall. Three slabs of 13.3 nm, separated by two alumina layers, are short enough. Their columns are 11.7 nm wide, and
\begin{equation}
S=\frac2{13.33}+\frac2{11.67}=0.321\ \mathrm{nm^{-1}} .
\end{equation}
The polar phase is now 4.1 meV per formula unit below the monoclinic one.

\textbf{Q:} So should I add as many alumina layers as I can?

\textbf{A:} No, because a third phase is waiting. Tetragonal hafnia, t, is not polar. In the model it costs 20 meV per formula unit more than o in bulk, but its interfaces are cheaper by a further 0.15 J/m$^2$. The comparison of t with o has the same form as that of o with m, so Eq.~\eqref{quad} applies with the new differences. The area at which t overtakes o is
\begin{equation}
S=\frac{0.020/0.034}{0.15\times6.24}=0.628\ \mathrm{nm^{-1}},
\end{equation}
and the positive root is $h_{\min}=5.4$ nm. The polar window is thus
\begin{equation}
\left\lceil\frac H{h_{\max}}\right\rceil\le N\le
\left\lfloor\frac H{h_{\min}}\right\rfloor,
\qquad 3\le N\le7 .
\end{equation}
As a test, the energies of all three phases were summed over explicit hexagonal columns for one to eight slabs. Phase m was lowest for one and two slabs, o for three to seven, and t for eight. The window is sensitive to the assumed bulk gaps. If t lies only 15 meV above o, it shrinks to $N=3$ or 4, and at 9 meV the two thresholds coincide and it closes. If the penalty of o is 60 meV instead of 30, only $N=7$ remains, and at 80 meV no $N$ is polar. Phases other than these three are not considered.

\section{Is height really the cause?}

\textbf{Q:} Which part of the cure comes from height, and which from the narrower columns?

\textbf{A:} The two terms of $S$ are additive, so the gain separates without ambiguity:
\begin{align}
\Delta S&=2\left(\frac1h-\frac1H\right)
+2\left(\frac1{d(h)}-\frac1{d(H)}\right)\nonumber\\
&=0.100+0.091=0.191\ \mathrm{nm^{-1}} .
\end{align}
The film was short of the threshold by $0.283-0.130=0.153$ nm$^{-1}$. Neither gain covers that alone.

Suppose the columns stay 25 nm wide although the film is cut into three. Then $S=0.150+0.080=0.230$ nm$^{-1}$, and the slabs are monoclinic. This is what to fear if pinholes in the alumina let the next slab inherit the columns below it.

\textbf{Q:} Would more slabs make up for columns that stay wide?

\textbf{A:} In this model, yes. With $d$ held fixed, setting Eq.~\eqref{balance} to zero gives $2G_f/h=F-2G_b/d$, and therefore
\begin{equation}
h_{\max}=\frac{2G_f}{F-2G_b/d}. \label{fixed}
\end{equation}
For $d=25$ nm this is $2/(0.283-0.080)=9.9$ nm, so five slabs of 8 nm would be polar. Four slabs of 10 nm miss by an amount too small to mean anything with such rough parameters. Narrow columns are thus not indispensable; they reduce the number of interruptions from four to two.

Equation~\eqref{fixed} also contains the opposite case. Its denominator vanishes at
\begin{equation}
d_c=\frac{2G_b}{F}=\frac2{0.283}=7.1\ \mathrm{nm} .
\end{equation}
Columns that stay narrower than this make $g_o-g_m$ negative through their boundaries alone, however tall they are. Such a film would not turn monoclinic on thickening, and alumina would have nothing to restore. The original explanation therefore requires columns that are, or become, wider than $d_c$.

\textbf{Q:} Does it matter that the new faces are alumina and not electrode?

\textbf{A:} It matters a great deal. I have so far given both the same advantage $G_f$. Let the alumina face have its own advantage $G_a$. An inner slab touches alumina on both sides, and the polar phase wins there if
\begin{equation}
F-\frac{2G_a}{h}-\frac{2G_b}{d}<0
\quad\Longrightarrow\quad
G_a>\frac h2\left(F-\frac{2G_b}{d}\right).
\end{equation}
With three slabs the right-hand side is
\begin{equation}
6.67\,(0.283-0.171)\times0.5\ \mathrm{J/m^2}=0.37\ \mathrm{J/m^2}.
\end{equation}
An outer slab has one electrode face, so $2G_a$ is replaced by $G_a+0.5$ J/m$^2$. It needs $G_a>2(0.37)-0.5=0.24$ J/m$^2$. There is a range in between where the outer slabs are polar and the inner one is monoclinic.

If alumina is neutral, $G_a=0$, all three slabs are monoclinic even though their columns have become narrow. Neutral layers could still help by narrowing the columns, but for an inner slab the boundaries would then have to do all the work. That requires $d<2G_b/F=7.1$ nm, which by Eq.~\eqref{width} means slabs shorter than about 4.1 nm.

\section{Real columns and real temperatures}

\textbf{Q:} My columns are not identical hexagons. Does the spread in size spoil the argument?

\textbf{A:} It turns a sharp switch into a mixture. Suppose a wall between columns of phases $p$ and $q$ costs $(\gamma_p^b+\gamma_q^b)/2$. Half of each like-phase energy can then be assigned to the column on its own side. The total becomes a sum of independent column energies, and every column takes its own lowest phase.

I applied this to 2000 randomly seeded columns with the same mean cross-section as the hexagons. Their boundary area per volume is $2.15/d$ instead of $2/d$, where $d$ still denotes the hexagon width. The polar phase occupies 0.2\,\% of the area in the uninterrupted film and 85\,\% in the three-slab film. If mixed walls cost more than the mean, neighbours would prefer to agree and these shares would change.

\textbf{Q:} And if the columns widen upwards instead of having one width per slab?

\textbf{A:} Let the local width at height $z$ be $d_0+kz$, and neglect the tilt of the walls. Each thin layer contributes $2/(d_0+kz)$, so the average over the slab is
\begin{equation}
\frac1h\int_0^h\frac{2\,dz}{d_0+kz}
=\frac2{kh}\ln\left(1+\frac{kh}{d_0}\right).
\end{equation}
This exceeds $2/(d_0+kh)$, because the lower part of the slab is finer than its top. The largest polar height rises from 15.7 to 24.7 nm, and two slabs suffice. The uninterrupted 40 nm film is still monoclinic. The direction of the effect survives, but the number of alumina layers depends on how width develops.

\textbf{Q:} You compared the phases at 800 K. I measure at room temperature.

\textbf{A:} Then the word ``preserve'' has to be taken seriously. Suppose the polar phase has an entropy higher than that of the monoclinic phase by 0.02 meV/K per formula unit. On cooling by 500 K its bulk penalty grows from 30 to 40 meV. With the interface energies and widths held fixed, the largest height drops to 10.8 nm, and four slabs are needed.

The three-slab film changes from $-4.1$ to $-4.1+10=+5.9$ meV per formula unit. In the model it is the lowest phase at the anneal, but at 300 K it is metastable. It remains polar only if the barrier to transformation is too high to cross, and Eq.~\eqref{balance} contains no barrier. Four slabs end at $-12.4+10=-2.4$ meV and, if their columns are identical, do not need that protection. This assumes that the tetragonal phase comes no closer to the polar one on cooling. With the random columns above, about 30\,\% of the area of the four-slab film would still have the monoclinic phase lowest at 300 K and would need the barrier.

\textbf{Q:} Those are small margins. What about film stress?

\textbf{A:} It can be just as large. For a biaxial stress of 1 GPa and a 2\,\% difference in in-plane area between the phases, the work per formula unit is
\begin{equation}
(10^9\ \mathrm{Pa})(0.02)(0.034\times10^{-27}\ \mathrm{m^3})
=6.8\times10^{-22}\ \mathrm J=4.2\ \mathrm{meV}.
\end{equation}
Its sign depends on the stress and on the orientation of the crystals. At 1 GPa it could cancel the three-slab margin at the anneal, but not the 12.4 meV margin of four slabs there; the work is proportional to the stress, and 3 GPa would cancel that margin as well. At 300 K it exceeds the four-slab margin too.

\section{A rival explanation}

\textbf{Q:} Could the alumina be acting as a dopant instead?

\textbf{A:} Yes, and the size of the effect forbids dismissing it. Two 1 nm layers of density 3.0 g/cm$^3$, fully dissolved in 40 nm of hafnia, would make aluminium 5.7\,\% of the cations. Aluminium at a level of a few per cent is itself used to obtain ferroelectric hafnia. Full dissolution is an upper estimate for these layers, and it would also remove the interruptions.

A useful control has the same total alumina, but with one layer at each electrode and none inside. In the present model, with alumina and electrode faces equivalent, that film keeps $S=0.130$ nm$^{-1}$ and stays monoclinic. If it turns polar, something other than column height is at work, such as doping, stress, or narrower columns grown on the alumina. A stronger preference of the alumina faces could also do it, but with columns 25 nm wide their advantage would have to reach about 2.0 J/m$^2$, four times the value used here and more than the whole monoclinic face energy of 1.5 J/m$^2$, so the monoclinic phase would need a much costlier alumina face than assumed. The control is not perfect, because aluminium must diffuse farther to reach the middle. A composition profile and a cross-section showing the column widths should go with it.

\section{Polar phase and working capacitor}

\textbf{Q:} If the phase is right, do I get the full remanent polarization?

\textbf{A:} Not necessarily. The alumina is in series with the ferroelectric. Let its total thickness be $a=2$ nm, and let every slab have polarization $P=20$ $\mu$C/cm$^2$. With the electrodes short-circuited the voltages add to zero. Without charge at the inner interfaces the displacement is continuous:
\begin{equation}
E_hH+E_aa=0,\qquad
\epsilon_0\epsilon_hE_h+P=\epsilon_0\epsilon_aE_a .
\end{equation}
The first condition gives $E_a=-E_hH/a$. Inserting this in the second and collecting $E_h$,
\begin{equation}
\epsilon_0E_h\left(\epsilon_h+\epsilon_a\frac Ha\right)=-P
\ \Longrightarrow\
E_h=-\frac{Pa}{\epsilon_0(\epsilon_ha+\epsilon_aH)} .
\end{equation}
For relative permittivities $\epsilon_h=30$ and $\epsilon_a=9$ the bracket is $60+360=420$ nm, and $E_h=-1.1$ MV/cm. The minus sign means that the field opposes the polarization. It is as large as a rough coercive field of 1 MV/cm, so full polarization would be in danger as soon as the voltage is removed.

The field in the alumina is larger by $H/a=20$, namely 21.5 MV/cm. That is about twice a rough breakdown field of 10 MV/cm, so the uncompensated, fully polarized state is not a realistic one.

\textbf{Q:} Yet such stacks do switch. What gives way?

\textbf{A:} Either the polarization is smaller, or charge collects at the inner interfaces. A sheet charge of magnitude $\sigma$ that screens the polarization at each of them replaces $P$ by $P-\sigma$ in the field equations. To bring the alumina down to 10 MV/cm at short circuit, the screened share must be at least
\begin{equation}
\frac{\sigma}{P}=1-\frac{10}{21.5}\approx0.53 .
\end{equation}
A voltage applied along the polarization raises the alumina field, so the share must then be larger. If the polarization reverses while the charge stays in place, $P+\sigma$ acts instead of $P-\sigma$: at short circuit the alumina field is then 33 MV/cm and the field opposing the new polarization about 1.65 MV/cm. The charge must therefore reverse together with the polarization. Tunnelling is one possible supply of the charge. At 10 MV/cm the potential drops by 1 eV across a 1 nm layer. For a 3 eV barrier and an effective mass of 0.3 electron masses, the semiclassical transmission is about $1.4\times10^{-4}$ per attempt. Barrier and mass are assumed values: masses of 0.2 and 0.4 give $7\times10^{-4}$ and $4\times10^{-5}$, and a 2 eV barrier gives $1\times10^{-3}$. This is not negligible, but it is not a current: without the supply of carriers and traps I cannot say whether the charge arrives within your voltage pulse.

\textbf{Q:} How far should I trust these numbers for my own films?

\textbf{A:} The setting is realistic: polar hafnia--zirconia films about 10 nm thick have been made, and alumina layers of about 1 nm have been used to keep films of some 40 nm ferroelectric. The polarization and coercive field are rough typical values. The interface energies and the width law are assumed, not fitted to any film, and real columns need not be uniform. Replacing uniform columns by upward-widening ones moved the required number of slabs from three to two; cooling moved it from three to four. I would therefore use the model to choose experiments, not to fix a layer count. Most of the values are listed in the numerical output below; the others follow by hand from the equations above.

For your series, hold the total hafnia thickness and the anneal fixed, vary the number of slabs, and measure column width as well as phase. The total alumina rises with the number of slabs, so include for each film the control with the same alumina placed at the electrodes. If the width follows the slab height, the polar share rises with $S$ until the tetragonal phase begins to replace it, and the controls stay monoclinic, the geometric explanation gains support. If the polar phase appears while the columns stay wide and the added faces are too few, look to aluminium, stress or kinetics.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Hafnia thickness: 40 nm; formula unit: 0.034 nm3
Bulk free energy m, o, t (meV/f.u.): 0.0 30.0 50.0
Face and boundary energy m, o, t (J/m2): 1.5 1.0 0.85
Column width law: 5.0 nm + 0.5 * height
Anneal temperature: 800 K
Boundary area/volume times width, hexagons: 2.0000
Same, random columns: 2.1530
Interface area per volume needed by o: 0.2827 1/nm
Largest slab height for o over m: 15.72 nm
Smallest slab height for o over t: 5.42 nm
Slab numbers giving o: 3 to 7
slabs, height nm, width nm, g_o-g_m meV/f.u., lowest phase
  1   40.00   25.00   +16.21  m
  2   20.00   15.00    +5.24  m
  3   13.33   11.67    -4.11  o
  4   10.00   10.00   -12.44  o
  5    8.00    9.00   -20.11  o
  6    6.67    8.33   -27.30  o
  7    5.71    7.86   -34.15  o
  8    5.00    7.50   -40.74  t
Area per volume, uninterrupted: 0.1300 1/nm
Area per volume, 3 slabs: 0.3214 1/nm
Gain from faces: 0.1000 1/nm
Gain from narrower columns: 0.0914 1/nm
3 slabs, thick-film width kept: phase m
3 slabs, neutral alumina, inner slab: m
3 slabs, neutral alumina, outer slab: m
Width needing no interruption: below 7.07 nm
Least alumina face advantage, inner slab: 0.371 J/m2
Polar area share, random columns, 1 slab: 0.2 %
Polar area share, 3 slabs: 85.0 %
Entropy gap o-m: 0.02 meV/K per f.u.
Bulk gap o-m at 300 K: 40.0 meV/f.u.
Largest height at 300 K: 10.82 nm
Slabs needed at 300 K: 4
Largest height, upward-widening columns: 24.66 nm
Stress 1.0 GPa, area strain 2 %: 4.24 meV/f.u.
Alumina: 2 layers of 1.0 nm, 3.0 g/cm3
Al share of cations if dissolved: 5.68 %
Polarization: 20.0 uC/cm2
Permittivity hafnia, alumina: 30.0, 9.0
Depolarizing field in hafnia: -1.08 MV/cm
Rough coercive field: 1.0 MV/cm
Field in alumina, no trapped charge: 21.5 MV/cm
Rough alumina breakdown field: 10.0 MV/cm
Compensated share to reach breakdown: 53.5 %
Tunnel barrier, mass: 3.0 eV, 0.3 m_e
WKB transmission at breakdown field: 1.42e-04
\end{verbatim}
